Polarisation back barrier in an AlN/GaN/AlN quantum-well HEMT: comments on the threshold shift, the confinement field and the hole gas

1. On the premises and signs

The stack, from the gate downwards, is an AlN barrier of thickness t_b, a GaN channel of thickness t_c and a thick AlN buffer, which acts as the back barrier. The depth z starts at the gate, and an electric field F is positive when it points down, away from the gate. The absolute permittivities along z are ε_b for AlN and ε_c for GaN, and q is the positive elementary charge.

The upper GaN interface carries the fixed polarisation charge +σ_t per area, and the lower one carries −σ_bb, with σ_t and σ_bb positive. Electrons of sheet density n sit at the upper interface. Holes of sheet density p, if there are any, sit at the lower interface. There is no other charge in the barrier, channel or buffer, and the buffer is field-free.

Source and drain are at the same potential, and electrons and holes share the source Fermi level, which is the zero of energy. The gate Fermi level is then −qV_G. A carrier sheet is empty while its band edge has not reached the Fermi level, and the edge stays at that level once the sheet is occupied. Threshold is the gate voltage at which the conduction edge at the top of the channel reaches zero with n = 0.

2. On "leaves a field in the channel"

Gauss's law says that the displacement D = εF rises by the sheet charge when an interface is crossed downwards. At the lower interface, with p = 0 and D = 0 in the buffer,

0 − ε_c F_c = −σ_bb, so F_c = σ_bb/ε_c.

Neither n nor V_G enters. The field below the electron sheet is therefore the same at pinch-off as in the on-state, as long as the buffer stays field-free and holes are absent.

3. On "confinement"

An electron has the potential energy E_c, whose slope is dE_c/dz = +qF. The channel edge therefore rises with depth:

E_c(z) = E_c(top) + qF_c (z − t_b).

The force on an electron is −qF_c and points towards the gate. An electron that starts downwards from the upper interface with kinetic energy W turns back at the depth W/(qF_c) below that interface, provided this depth is less than t_c.

4. On the threshold shift, and on which permittivity belongs in it

At the upper interface, Gauss's law gives ε_c F_c − ε_b F_b = σ_t − qn. With comment 2, the barrier field is

F_b = (σ_bb − σ_t + qn)/ε_b.

Let qφ_B be the height of the AlN conduction edge above the gate Fermi level at the metal, and ΔE_c the drop of the edge from AlN to GaN. Following the edge from the gate to the top of the channel gives

E_c(top) = −qV_G + qφ_B + qF_b t_b − ΔE_c.

Setting E_c(top) = 0 and n = 0 gives

V_th = φ_B − ΔE_c/q − σ_t t_b/ε_b + σ_bb t_b/ε_b.

Compared with the same stack with σ_bb = 0, the back-barrier charge moves the threshold by

ΔV = +σ_bb t_b/ε_b.

The shift contains the permittivity of the barrier, whereas the confinement field contains that of the channel. Without holes the channel thickness is absent, because the barrier field at n = 0 is set by the fixed interface charges and the path from the gate to the top of the channel does not cross the channel. The band offset at the lower interface is absent for the same reason.

5. On "a hole gas forms at about E_g"

The valence edge of the channel lies E_g below its conduction edge, where E_g is the GaN gap. It rises with depth too and is highest at the lower interface. The AlN valence edge is taken to lie below that of GaN, so holes collect on the GaN side. At threshold,

E_v(bottom) = qσ_bb t_c/ε_c − E_g.

Holes appear when this reaches the Fermi level, so the onset condition is

qσ_bb t_c/ε_c = E_g, or t_c = t_crit = ε_c E_g/(qσ_bb).

The word "about" covers the confinement energies, which the edge convention drops. Suppose the lowest electron level lies w_e above its edge and the highest hole level lies w_h below its edge. If threshold is redefined by the electron level, then E_c(top) = −w_e there. The hole level is at −w_e + qF_c t_c − E_g − w_h, and the onset moves to qF_c t_c = E_g + w_e + w_h. The rest of the text keeps to the band edges.

6. On a well thinner than t_crit

Such a well has no holes at threshold, but a more negative gate can bring them in. With n = p = 0 the barrier field is fixed, so E_c(top) = q(V_th − V_G). The valence edge at the bottom follows by the same amount and reaches zero at

V_h = V_th − (E_g/q − σ_bb t_c/ε_c).

The bracket is the gate range below threshold in which the channel holds neither electrons nor holes.

7. On a well thicker than t_crit

The formulas of comments 2 and 4 now need the net charge of the lower interface, −(σ_bb − qp). At threshold the conduction edge at the top and the valence edge at the bottom are both at the Fermi level. The energy rise across the channel is therefore E_g:

F_c = E_g/(q t_c).

Gauss's law, ε_c F_c = σ_bb − qp, then fixes the hole density:

p = σ_bb/q − ε_c E_g/(q² t_c).

Replacing σ_bb by σ_bb − qp in the threshold shift gives

ΔV = ε_c E_g t_b/(q ε_b t_c).

Beyond the onset, then, a larger σ_bb adds holes and changes neither the channel field nor the threshold shift. Above threshold both edges stay at the Fermi level, so p keeps this value while n grows with the gate voltage.

8. On the thin InGaN layer, which works differently

Consider instead a GaN channel on a field-free GaN buffer, with an InGaN layer of thickness t_d and permittivity ε_d between them. Let its upper interface carry +σ_d and its lower one −σ_d, and let the layer hold no free carriers. Gauss's law, applied upwards from the buffer, gives the field σ_d/ε_d inside the layer and zero field in the channel above it.

The conduction edge steps by the band offset on entering the layer and by the opposite amount on leaving it. What remains is the rise of the buffer edge above the channel edge:

ΔE = qσ_d t_d/ε_d.

The two sheets sum to zero, so the channel edge at the upper interface obeys the relation of comment 4 with σ_bb = 0. The dipole layer raises the buffer band without a field in the channel and without a shift of the voltage at which the channel edge reaches the Fermi level. A single sheet −σ_bb produces both.

9. On equal charges at the two interfaces

If the two AlN/GaN interfaces carry charges of equal size, σ_t = σ_bb, the threshold with holes included becomes

V_th = φ_B − ΔE_c/q − qp t_b/ε_b.

Without holes the two polarisation terms cancel, and the threshold does not depend on t_b. With holes, the threshold is lowered in proportion to their density.

10. Numerical illustration

Take an AlN barrier of 5 nm and a GaN well of 20 nm. Both interfaces have an assumed polarisation charge of 5 × 10¹³ elementary charges per cm². The model gives the layers compiled bulk values: a GaN gap of 3.44 eV (Wing 2021), and relative permittivities along c of 10.4 for GaN (Ioffe Institute) and 9.21 for AlN (Feneberg 2013).

The critical thickness is t_crit = 3.95 nm. The well is thicker, so a hole gas is present at threshold:

Hole density: p = 4.01 × 10¹³ cm⁻²
Channel field: 0.172 V/nm, against σ_bb/ε_c = 0.870 V/nm without holes
Threshold shift due to the lower interface: 0.971 V, against σ_bb t_b/ε_b = 4.91 V without holes

By comment 9, the threshold of this model lies 3.94 V below φ_B − ΔE_c/q.

If the well is thinned to 3 nm with the same charges, it is below t_crit. The hole gas is then absent at threshold, the full shift of 4.91 V applies, and V_th equals φ_B − ΔE_c/q. Holes enter once the gate is taken 0.830 V below threshold.